**Two-pair and interband damping of the plasmon**

The program tests that jellium RPA has an undamped plasmon at \(q=0.2\,k_F\), below the critical wave vector \(q_c\), that two-pair decay gives it a full width \(\gamma=Cq^2\), and that a weak lattice potential \(U\) gives a finite width at \(q=0\). Here \(k_F\) is the Fermi wave vector, \(\omega_p\) the plasma frequency, and \(\gamma=\omega_p\,\mathrm{Im}\,\epsilon(\omega_p)\). It asserts that the two-pair amplitude agrees with explicit Fock-space perturbation theory for all 16 occupations of the intermediate states, and that its partial sums scale as \(q^0\), \(q^1\) and \(q^2\). It also asserts that the sampled phase space agrees with a convolution of pair spectra, and that the \(q^2\) coefficient agrees with the unexpanded amplitude at small \(q\). The interband formula is compared with diagonalized Bloch bands for a single pair \(\pm\mathbf G\), and the width relation with a loss peak measured numerically. At \(r_s=4\) the output gives \(q_c=0.945\,k_F\) and an interband width of 0.127 eV at \(q=0\), to lowest order in \(U\), for \(U=0.01\) hartree on the twelve shortest reciprocal vectors of a bcc lattice. Higher orders are not negligible there: diagonalization with all twelve components, which the program does not carry out, gives a width about 27% smaller. The coefficient \(C\) is about 0.98 hartree bohr² for the bare interaction and 0.018 hartree bohr² for the Thomas–Fermi-screened one, so its magnitude at this density depends strongly on the treatment of screening.

## Numerical verification

```python
# Result under test: jellium RPA has an undamped plasmon below q_c, but
# two-pair decay gives it a full width C q^2, while a periodic potential
# gives a finite width at q = 0 through interband transitions.
# Hartree atomic units. rs: density parameter, kF: Fermi wave vector,
# wp: plasma frequency, eps2: imaginary part of the dielectric function,
# v(p) = 4 pi/(p^2 + kappa^2): interaction, U: lattice Fourier component,
# G: reciprocal vector. Full width of the loss peak = wp * eps2(wp).
import itertools
import numpy as np
from scipy import sparse
from scipy.constants import physical_constants
from scipy.optimize import brentq
from scipy.stats import qmc

pi = np.pi
EV = physical_constants["Hartree energy in eV"][0]
rs = 4.0
density = 3 / (4 * pi * rs**3)
kF = (3 * pi**2 * density) ** (1 / 3)
EF = kF**2 / 2
wp = np.sqrt(4 * pi * density)


def dot(a, b):
    return np.sum(a * b, axis=-1)


def coulomb(p2, kappa2=0.0):
    return 4 * pi / (p2 + kappa2)


# ---------- RPA plasmon of jellium ----------
def eps_lindhard(q, w):
    """Real dielectric function at or above the pair continuum."""
    def L(a):
        return 2 * a * kF + (kF**2 - a**2) * np.log(
            (a + kF) / (abs(a - kF) + 1e-300))
    chi = (L((w - q * q / 2) / q) - L((w + q * q / 2) / q)) / (4 * pi**2 * q)
    return 1 - 4 * pi / q**2 * chi


def eps_quadrature(q, z):
    """Definition of the free-pair response, integrated numerically."""
    x = np.linspace(-kF, kF, 40001)
    f = (kF**2 - x**2) * (1 / (z - q * x - q * q / 2)
                          - 1 / (z + q * x + q * q / 2))
    return 1 - 4 * pi / q**2 * np.sum(f) * (x[1] - x[0]) / (4 * pi**2)


def edge(q):
    return q * kF + q * q / 2


qc = brentq(lambda q: eps_lindhard(q, edge(q)), 0.1 * kF, 2.5 * kF)
q_ex = 0.2 * kF
w_ex = brentq(lambda w: eps_lindhard(q_ex, w), edge(q_ex) * 1.001, 3 * wp)
assert q_ex < qc and w_ex > edge(q_ex)
assert abs(eps_quadrature(q_ex, w_ex + 0j)) < 1e-5
outside = [eps_quadrature(q_ex, w_ex + 1j * e).imag for e in (1e-3, 1e-4)]
w_in = 0.5 * edge(q_ex)
inside = [eps_quadrature(q_ex, w_in + 1j * e).imag for e in (1e-3, 1e-4)]
assert abs(outside[0] / outside[1] - 10) < 0.05
assert inside[1] > 1 and abs(inside[0] / inside[1] - 1) < 0.1


# ---------- two-pair amplitude ----------
def amplitude_parts(k1, k2, f1, f2, q, w, kappa2=0.0, m1=1.0, m2=1.0):
    """Four terms: electron 1 or 2 absorbs q, before or after scattering."""
    q2 = dot(q, q)
    u1 = coulomb(dot(f1 - k1, f1 - k1), kappa2)
    u2 = coulomb(dot(f2 - k2, f2 - k2), kappa2)
    return (u2 / (w - (dot(k1, q) + q2 / 2) / m1),
            -u2 / (w - (dot(f1, q) - q2 / 2) / m1),
            u1 / (w - (dot(k2, q) + q2 / 2) / m2),
            -u1 / (w - (dot(f2, q) - q2 / 2) / m2))


# Independent road: first-order perturbation theory in a Fock space.
k1 = np.array([0.20, 0.10, -0.30])
k2 = np.array([-0.10, 0.25, 0.15])
f1 = np.array([0.70, -0.20, 0.10])
qv = np.array([0.05, 0.03, 0.08])
f2 = k1 + k2 + qv - f1
modes = np.array([k1, k2, f1, f2, k1 + qv, k2 + qv, f1 - qv, f2 - qv])
nm = len(modes)
create = []
for m in range(nm):
    op = sparse.identity(1, format="csr")
    for j in range(nm):
        if j < m:
            factor = np.diag([1.0, -1.0])
        elif j == m:
            factor = np.array([[0.0, 0.0], [1.0, 0.0]])
        else:
            factor = np.eye(2)
        op = sparse.kron(op, factor, format="csr")
    create.append(op)
destroy = [c.T.tocsr() for c in create]
energy = np.zeros(2**nm)
for m in range(nm):
    energy += dot(modes[m], modes[m]) / 2 * (create[m] @ destroy[m]).diagonal()
V = sparse.csr_matrix((2**nm, 2**nm))
n_q = sparse.csr_matrix((2**nm, 2**nm))
for a, b in itertools.product(range(nm), repeat=2):
    if np.allclose(modes[a] - modes[b], qv, atol=1e-10):
        n_q = n_q + create[a] @ destroy[b]
for a, b, c, d in itertools.product(range(nm), repeat=4):
    if a == b or c == d or a == d:
        continue
    if np.max(np.abs(modes[a] + modes[b] - modes[c] - modes[d])) < 1e-10:
        p = modes[a] - modes[d]
        V = V + 0.5 * coulomb(dot(p, p)) * (
            create[a] @ create[b] @ destroy[c] @ destroy[d])


def index(occ):
    return sum(o << (nm - 1 - i) for i, o in enumerate(occ))


w_fock = (dot(f1, f1) + dot(f2, f2) - dot(k1, k1) - dot(k2, k2)) / 2
T_formula = abs(sum(amplitude_parts(k1, k2, f1, f2, qv, w_fock))
                - sum(amplitude_parts(k1, k2, f2, f1, qv, w_fock)))
fock_values = []
for spect in itertools.product((0, 1), repeat=4):
    i0, i1 = index((1, 1, 0, 0) + spect), index((0, 0, 1, 1) + spect)
    start = np.zeros(2**nm)
    start[i0] = 1
    x = n_q @ start
    y = V @ start
    y[i0] = 0
    gx, gy = np.zeros_like(x), np.zeros_like(y)
    sx, sy = np.abs(x) > 1e-13, np.abs(y) > 1e-13
    gx[sx] = x[sx] / (energy[i1] - energy[sx])
    gy[sy] = y[sy] / (energy[i0] - energy[sy])
    fock_values.append(abs((V @ gx)[i1] + (n_q @ gy)[i1]))
fock_error = np.max(np.abs(np.array(fock_values) / T_formula - 1))
assert fock_error < 1e-8


# Powers of q of partial sums, and two cases that break the cancellation.
def power(select, m2=1.0):
    size = []
    for s in (1e-4, 5e-5):
        q = s * np.array([0.48, 0.60, 0.64])
        g2 = k1 + k2 + q - f1
        w = (dot(f1, f1) - dot(k1, k1)) / 2 + (
            dot(g2, g2) - dot(k2, k2)) / (2 * m2)
        parts = amplitude_parts(k1, k2, f1, g2, q, w, m2=m2)
        size.append(abs(sum(parts[i] for i in select)))
    return np.log2(size[0] / size[1])


def lattice_power():
    size = []
    Gv = np.array([1.1, 0.2, 0.0])
    for s in (1e-4, 5e-5):
        q = s * np.array([0.48, 0.60, 0.64])
        f = k1 + Gv + q
        w = (dot(f, f) - dot(k1, k1)) / 2
        size.append(abs(1 / (w - dot(k1, q) - dot(q, q) / 2)
                        - 1 / (w - dot(f, q) + dot(q, q) / 2)))
    return np.log2(size[0] / size[1])


powers = [power([0]), power([0, 1]), power([0, 1, 2, 3]),
          power([0, 1, 2, 3], m2=2.0), lattice_power()]
assert np.allclose(powers, [0, 1, 2, 1, 1], atol=0.03)


# ---------- two-pair width ----------
def direction(a, b):
    c = 2 * a - 1
    s = np.sqrt(1 - c * c)
    return np.stack([s * np.cos(2 * pi * b), s * np.sin(2 * pi * b), c], -1)


def sample(seed):
    u = qmc.Sobol(10, seed=seed).random_base2(15)
    a = kF * u[:, :1] ** (1 / 3) * direction(u[:, 1], u[:, 2])
    b = kF * u[:, 3:4] ** (1 / 3) * direction(u[:, 4], u[:, 5])
    return a, b, direction(u[:, 6], u[:, 7]), direction(u[:, 8], u[:, 9])


def on_shell(a, b, ph, q):
    """Momentum transfer fixed by energy conservation, and its weight."""
    lin = dot(ph, a - b - q)
    root = np.sqrt(lin**2 + 4 * (wp - dot(b, q) - dot(q, q) / 2))
    length = (root - lin) / 2
    p = length[:, None] * ph
    free = (dot(a + p, a + p) > kF**2) & (
        dot(b - p + q, b - p + q) > kF**2)
    weight = (4 * pi * kF**3 / 3) ** 2 * 4 * pi * length**2 / root * free
    return p, weight


def matrix(p, K, kappa2):
    v = coulomb(dot(p, p), kappa2)[:, None, None]
    pp = p[:, :, None] * p[:, None, :]
    pK = p[:, :, None] * K[:, None, :]
    return (v * np.eye(3) - v**2 / (2 * pi) * pp
            - v * (pK + pK.transpose(0, 2, 1)) / wp)


def angle_average(M, N):
    tm, tn = np.trace(M, axis1=1, axis2=2), np.trace(N, axis1=1, axis2=2)
    return (tm * tn + 2 * np.sum(M * N, axis=(1, 2))) / 15


def eps2_over_q2_limit(s, kappa2, exchange=True):
    a, b, ph, _ = s
    p, weight = on_shell(a, b, ph, np.zeros_like(a))
    K = a - b + p
    M, X = matrix(p, K, kappa2), matrix(K, p, kappa2)
    F = 2 * angle_average(M, M)
    if exchange:
        F = F - angle_average(M, X)
    return 4 * pi**2 / wp**4 * np.mean(weight * F) / (2 * pi) ** 9


def eps2_over_q2_full(s, kappa2, qlen):
    a, b, ph, qh = s
    q = qlen * qh
    p, weight = on_shell(a, b, ph, q)
    g1, g2 = a + p, b - p + q
    T = sum(amplitude_parts(a, b, g1, g2, q, wp, kappa2))
    X = sum(amplitude_parts(a, b, g2, g1, q, wp, kappa2))
    return 4 * pi**2 / qlen**4 * np.mean(
        weight * (2 * T * T - T * X)) / (2 * pi) ** 9


samples = [sample(seed) for seed in range(8)]
kTF2 = 4 * kF / pi
two_pair = {}
for name, kap2 in (("bare", 0.0), ("screened", kTF2)):
    vals = wp * np.array([eps2_over_q2_limit(s, kap2) for s in samples])
    direct = wp * np.mean([eps2_over_q2_limit(s, kap2, False)
                           for s in samples])
    C = vals.mean()
    err = vals.std(ddof=1) / np.sqrt(len(vals))
    ratios = [wp * np.mean([eps2_over_q2_full(s, kap2, f * kF)
                            for s in samples]) / C for f in (0.02, 0.04, 0.2)]
    # 3 percent covers sampling noise and the next order in q
    assert C > 0 and err / C < 0.01
    assert abs(ratios[0] - 1) < 0.03 and abs(ratios[1] - 1) < 0.03
    two_pair[name] = (C, err, direct, ratios[2])


# Phase space: eight-dimensional sampling against convolved pair spectra.
def pair_spectrum(p, w):
    kap = (w - p * p / 2) / p
    top = np.maximum(kF**2 - kap**2, 0)
    return pi / p * (top - np.maximum(kF**2 - 2 * w - kap**2, 0))


ng = 1200
pg = (np.arange(ng) + 0.5) * 1.6 / ng
wg = (np.arange(ng) + 0.5) * wp / ng
P, W = np.meshgrid(pg, wg, indexing="ij")
space_grid = np.sum(4 * pi * P**2 * coulomb(P**2) ** 2 * pair_spectrum(P, W)
                    * pair_spectrum(P, wp - W)) * (1.6 / ng) * (wp / ng)
space_mc = []
for a, b, ph, _ in samples:
    p, weight = on_shell(a, b, ph, np.zeros_like(a))
    space_mc.append(np.mean(weight * coulomb(dot(p, p)) ** 2))
space_ratio = np.mean(space_mc) / space_grid
assert abs(space_ratio - 1) < 0.015

# ---------- interband width at q = 0 ----------
a_lat = (2 / density) ** (1 / 3)
G = 2 * pi * np.sqrt(2) / a_lat
G_next = 4 * pi / a_lat
U = 0.01


def kappa_par(g, w):
    return (w - g * g / 2) / g


def eps2_one_G(u, w):
    """One reciprocal vector parallel to the field; w above EF."""
    return u**2 * G * np.maximum(kF**2 - kappa_par(G, w) ** 2, 0) / w**4


def eps2_bloch(u):
    """Potential 2u cos(Gx): exact bands and momentum matrix elements."""
    shifts = G * np.arange(-4, 5)

    def bands(k):
        H = np.diag((k + shifts) ** 2 / 2)
        H += u * (np.eye(9, k=1) + np.eye(9, k=-1))
        return np.linalg.eigh(H)

    def gap(k):
        e = bands(k)[0]
        return e[1] - e[0]
    k0 = brentq(lambda k: gap(k) - wp, -G / 2, -1e-6)
    e, c = bands(k0)
    mom = np.sum(c[:, 1] * (k0 + shifts) * c[:, 0])
    slope = (gap(k0 + 1e-5) - gap(k0 - 1e-5)) / 2e-5
    area = 2 * pi * (max(EF - e[0], 0) - max(EF - e[1], 0))
    # the factor 2 in front counts the two symmetric roots +k0 and -k0
    return 2 * 8 * pi**2 / wp**2 * mom**2 * area / abs(slope) / (2 * pi) ** 3


bloch_ratio = [eps2_bloch(u) / (2 * eps2_one_G(u, wp)) for u in (U, U / 5)]
assert abs(bloch_ratio[0] - 1) < 0.06 and abs(bloch_ratio[1] - 1) < 0.004

shell = np.array([g for g in itertools.product((-1, 0, 1), repeat=3)
                  if dot(np.array(g), np.array(g)) == 2]) / np.sqrt(2)
weights = [np.sum((shell @ (np.array(h) / np.linalg.norm(h))) ** 2)
           for h in ((1, 0, 0), (1, 1, 1), (0.3, -0.5, 0.9))]
assert len(shell) == 12 and np.ptp(weights) < 1e-12
assert wp > EF and abs(kappa_par(G, wp)) < kF
assert abs(kappa_par(G_next, wp)) > kF
eps2_ib = weights[0] * eps2_one_G(U, wp)
width_ib = wp * eps2_ib

# Full width measured on the loss peak with frequency-dependent eps2.
w = np.linspace(wp - 0.04, wp + 0.04, 200001)
loss = -np.imag(1 / (1 - wp**2 / w**2 + 1j * weights[0] * eps2_one_G(U, w)))
above = w[loss > loss.max() / 2]
width_peak = above[-1] - above[0]
assert abs(width_peak / width_ib - 1) < 0.03

# ---------- output ----------
print(f"r_s = {rs:.1f} bohr")
print(f"density = {density:.6f} bohr^-3")
print(f"k_F = {kF:.4f} bohr^-1")
print(f"E_F = {EF:.4f} hartree")
print(f"omega_p = {wp:.4f} hartree = {wp * EV:.3f} eV")
print(f"RPA critical q_c = {qc:.4f} bohr^-1 = {qc / kF:.3f} k_F")
print(f"example q = 0.2 k_F = {q_ex:.4f} bohr^-1")
print(f"RPA plasmon at example q = {w_ex:.4f} hartree")
print(f"pair-continuum edge at example q = {edge(q_ex):.4f} hartree")
print("Im eps, broadening 1e-3 and 1e-4 hartree:")
print(f"  at the plasmon: {outside[0]:.3e}, {outside[1]:.3e}")
print(f"  at half the edge: {inside[0]:.3f}, {inside[1]:.3f}")
print(f"Fock-space test, largest relative error = {fock_error:.1e}")
print("power of q in the amplitude:")
print(f"  one term alone = {powers[0]:.3f}")
print(f"  both terms of one electron = {powers[1]:.3f}")
print(f"  all four terms = {powers[2]:.3f}")
print(f"  all four, mass ratio 2 = {powers[3]:.3f}")
print(f"  lattice potential = {powers[4]:.3f}")
print(f"phase space, sampled/convolved = {space_ratio:.4f}")
print(f"Thomas-Fermi wave vector = {np.sqrt(kTF2):.4f} bohr^-1")
for name, (C, err, direct, ratio) in two_pair.items():
    print(f"two-pair decay, {name} interaction:")
    print(f"  C = {C:.4f} +- {err:.4f} hartree bohr^2")
    print(f"  C without exchange = {direct:.4f} hartree bohr^2")
    print(f"  C k_F^2/omega_p = {C * kF**2 / wp:.4f}")
    print(f"  C q^2 at 0.2 k_F = {C * q_ex**2:.3e} hartree"
          f" = {C * q_ex**2 * EV:.4f} eV")
    print(f"  unexpanded/q^2 law at 0.2 k_F, omega_p = {ratio:.3f}")
print(f"bcc lattice constant = {a_lat:.3f} bohr")
print(f"shortest G = {G:.4f} bohr^-1, U = {U:.3f} hartree")
print(f"kappa_G at omega_p = {kappa_par(G, wp):.4f} bohr^-1")
print(f"next shell: G = {G_next:.4f} bohr^-1")
print(f"next shell: kappa_G = {kappa_par(G_next, wp):.4f} bohr^-1")
print(f"interband window from {G * G / 2 - G * kF:.4f}"
      f" to {G * G / 2 + G * kF:.4f} hartree")
print(f"sum of squared direction cosines = {weights[0]:.3f}")
print(f"Bloch/formula, one G pair, U = {U:.3f} hartree: {bloch_ratio[0]:.4f}")
print(f"Bloch/formula, one G pair, U = {U / 5:.3f} hartree: {bloch_ratio[1]:.4f}")
print(f"lowest-order interband eps2(omega_p) = {eps2_ib:.5f}")
print(f"lowest-order interband width at q=0 = {width_ib:.5f} hartree"
      f" = {width_ib * EV:.4f} eV")
print(f"width measured on loss peak = {width_peak:.5f} hartree")
print("finished without a failed check")
```

Output:

```
r_s = 4.0 bohr
density = 0.003730 bohr^-3
k_F = 0.4798 bohr^-1
E_F = 0.1151 hartree
omega_p = 0.2165 hartree = 5.891 eV
RPA critical q_c = 0.4536 bohr^-1 = 0.945 k_F
example q = 0.2 k_F = 0.0960 bohr^-1
RPA plasmon at example q = 0.2195 hartree
pair-continuum edge at example q = 0.0506 hartree
Im eps, broadening 1e-3 and 1e-4 hartree:
  at the plasmon: 9.366e-03, 9.366e-04
  at half the edge: 55.259, 57.111
Fock-space test, largest relative error = 3.2e-14
power of q in the amplitude:
  one term alone = 0.000
  both terms of one electron = 1.000
  all four terms = 2.000
  all four, mass ratio 2 = 1.000
  lattice potential = 1.000
phase space, sampled/convolved = 1.0001
Thomas-Fermi wave vector = 0.7816 bohr^-1
two-pair decay, bare interaction:
  C = 0.9830 +- 0.0014 hartree bohr^2
  C without exchange = 1.2379 hartree bohr^2
  C k_F^2/omega_p = 1.0452
  C q^2 at 0.2 k_F = 9.052e-03 hartree = 0.2463 eV
  unexpanded/q^2 law at 0.2 k_F, omega_p = 1.130
two-pair decay, screened interaction:
  C = 0.0182 +- 0.0000 hartree bohr^2
  C without exchange = 0.0335 hartree bohr^2
  C k_F^2/omega_p = 0.0194
  C q^2 at 0.2 k_F = 1.677e-04 hartree = 0.0046 eV
  unexpanded/q^2 law at 0.2 k_F, omega_p = 1.089
bcc lattice constant = 8.124 bohr
shortest G = 1.0938 bohr^-1, U = 0.010 hartree
kappa_G at omega_p = -0.3489 bohr^-1
next shell: G = 1.5468 bohr^-1
next shell: kappa_G = -0.6334 bohr^-1
interband window from 0.0734 to 1.1230 hartree
sum of squared direction cosines = 4.000
Bloch/formula, one G pair, U = 0.010 hartree: 1.0091
Bloch/formula, one G pair, U = 0.002 hartree: 1.0004
lowest-order interband eps2(omega_p) = 0.02159
lowest-order interband width at q=0 = 0.00467 hartree = 0.1272 eV
width measured on loss peak = 0.00467 hartree
finished without a failed check
```
